Dear colleague,

In the equal-volume sphere model with a spherical potential, the lowest level of a cubic metal with one atom per primitive cell follows from one radial equation and one boundary condition. Here are two derivations of that condition, applied to a hypothetical metallic hydrogen lattice with r_s = 1.6 bohr.

SETTING AND RESULT

Fixed protons sit on a bcc or fcc lattice with cubic lattice constant a. The Wigner-Seitz cell of a proton contains all points nearer to it than to any other proton, and its volume is Ω. As an assumed model, an electron in a cell feels only the Coulomb attraction of that cell's proton, V = −e²/(4πε₀r), with the zero of energy at V = 0. A point on a cell face is equally far from the two protons it separates, so V is continuous there, and ψ and ∇ψ are continuous too. I take ψ real.

The result has two parts.

(1) For the fully symmetric state at k = 0, the normal derivative vanishes at every point of the fcc faces and of the square bcc faces. On the hexagonal bcc faces it is odd about the face centre, so its integral over each face vanishes.

(2) If the cell is replaced by a sphere of equal volume, (4π/3) r_s³ = Ω, the radial function R₀ of the lowest state obeys

  R₀′(r_s; E₀) = 0,

with r_s = 0.4924 a for bcc and r_s = 0.3908 a for fcc.

FIRST DERIVATION: SYMMETRY AND FLUX

Step 1. The faces. Let T be the lattice vector from a proton to a neighbour whose cell shares a face with its own, and let n = T/|T|. Points on that face are T/2 + t, with t perpendicular to n. Write

  g(t) = n·∇ψ at T/2 + t.

At k = 0, ψ has the period of the lattice, so n·∇ψ at −T/2 + t is also g(t).

Suppose the plane through the proton perpendicular to n is a mirror plane of the crystal. Reflection carries T/2 + t to −T/2 + t and reverses the component of the gradient along n. Since ψ is unchanged by the reflection, n·∇ψ at −T/2 + t equals −g(t). Hence g(t) = −g(t), and g = 0 at every point of the face.

The cubic group has mirror planes of the types {100} and {110}. The twelve fcc faces are perpendicular to ⟨110⟩ and the six square bcc faces to ⟨100⟩, so all of these are covered.

The eight hexagonal bcc faces are perpendicular to ⟨111⟩, and {111} is not a mirror plane of the group. Inversion is available instead. It carries −T/2 + t to T/2 − t and reverses the gradient, so

  g(t) = −g(−t).

The hexagon is symmetric about its centre, so the integral of g over it is zero.

An example shows that symmetry does not make g vanish over the whole hexagon. Put X = 2πx/a, Y = 2πy/a, Z = 2πz/a and

  ψ = 4 + cos X cos Y + cos Y cos Z + cos Z cos X.

This function has the full bcc symmetry and is positive, so it is the lowest k = 0 state, with E = 0, of the potential (ħ²/2m)∇²ψ/ψ. On the hexagonal face X + Y + Z = 3π/2, let u = X − π/2, v = Y − π/2 and w = Z − π/2, so that u + v + w = 0. Differentiation gives

  n·∇ψ = (8π/(√3 a)) sin(u/2) sin(v/2) sin(w/2).

This is odd about the centre and vanishes on the three diagonals of the hexagon, but not between them.

Step 2. The flux. Adding the faces, we have for either lattice

  ∮ ∂ψ/∂n dS = 0 over the cell surface.

This is the property to carry over to the sphere.

Step 3. The radius. The volume per proton is the determinant of the primitive vectors. For bcc these are (a/2)(−1,1,1), (a/2)(1,−1,1) and (a/2)(1,1,−1), which gives Ω = a³/2. For fcc they are (a/2)(0,1,1), (a/2)(1,0,1) and (a/2)(1,1,0), with a determinant of magnitude Ω = a³/4. Equal volume then means

  bcc: r_s = (3/(8π))^(1/3) a = 0.4924 a
  fcc: r_s = (3/(16π))^(1/3) a = 0.3908 a.

At r_s = 1.6 bohr the lattice constants are 3.25 bohr and 4.09 bohr respectively.

Step 4. The sphere. Expand ψ inside the sphere in spherical harmonics. Every term with ℓ > 0 integrates to zero over the surface, so the net flux is that of the spherical average R₀(r), namely 4πr_s²R₀′(r_s). Setting it to zero gives R₀′(r_s) = 0. Because V is spherical, R₀ obeys the ℓ = 0 radial equation by itself.

Step 5. The Coulomb solution. Measure length in bohr, x = r/a₀ and s = r_s/a₀, and energy in hartree, E = −κ²/2. The radial equation is

  R″ + (2/x)R′ + (2/x − κ²)R = 0.

Put R = e^(−κx) w(z) with z = 2κx. Then

  z w″ + (2 − z) w′ − α w = 0, α = 1 − 1/κ.

This is Kummer's equation. Its solution regular at the proton is w = M(α, 2, z), where M(α, β, z) is the confluent hypergeometric series 1 + αz/β + α(α+1)z²/(β(β+1)·2) + … . Since dM(α, 2, z)/dz = (α/2) M(α+1, 3, z), the condition R₀′(r_s) = 0 reads

  α M(α+1, 3, 2κs) = M(α, 2, 2κs).

For s = 1.6 there is a root at κ = 1.4204, hence

  E₀ = −1.0087 hartree = −27.45 eV.

Here κ > 1, so α > 0 and every term of M is positive: R₀ has no node. Solutions of zero slope at r_s with different energies are orthogonal with weight x², and the lowest of them is positive. Two positive functions cannot be orthogonal, so this root is the lowest level. It lies below the isolated atom's −1/2 hartree. At the sphere surface the amplitude is 0.404 times its value at the proton.

Integrating the radial equation over the sphere gives a check. The surface term is zero, and what remains is

  E₀ = −∫₀ˢ x R₀ dx / ∫₀ˢ x² R₀ dx,

the potential averaged with weight R₀. Numerical integration returns −1.0087 hartree.

SECOND DERIVATION: MINIMUM ENERGY

This route starts from the energy and makes no prior statement about slopes.

Step 1. The functional on the cell. The lowest k = 0 state minimises the energy among periodic functions. It is positive and unique, hence fully symmetric, so it suffices to vary it within the symmetric class. With E as the multiplier for the norm, consider

  K = ∫ [(ħ²/2m)|∇ψ|² + (V − E)ψ²] dV over the cell.

Change ψ by a small symmetric η. Integration by parts gives

  δK = 2∫ η [−(ħ²/2m)∇²ψ + (V − E)ψ] dV + (ħ²/m) ∮ η ∂ψ/∂n dS.

Variations that vanish on the surface give the Schrödinger equation inside. The surface integral must then vanish for every permitted η.

Step 2. Which surface values are permitted? Copies of η in neighbouring cells must join continuously, so η must agree at T/2 + t and −T/2 + t.

On the fcc faces and the square bcc faces these two points are mirror images. A symmetric η therefore joins by itself, and its face values are free apart from the symmetry of the face. Choose η = χg on one class of equivalent faces, where χ is a symmetric function that is positive inside each face and zero on its edges, and let η vanish on the other faces. Equivalent faces contribute equally, so ∫ χg² dS = 0, and g = 0.

On a hexagonal face, inversion turns the joining condition into η(t) = η(−t), so even variations are the permitted ones. Choose η = χg₊, where g₊(t) = [g(t) + g(−t)]/2 and χ is also even. The odd part of g drops out and ∫ χg₊² dS = 0. So g₊ = 0 and g is odd. For the lowest state, part (1) thus follows from the energy minimum together with periodicity and symmetry.

Step 3. The volume from the faces. Split the cell into pyramids with their tips at the proton, each of volume (face area)(height)/3.

  bcc: six squares of area a²/8 at height a/2, and eight hexagons of area 3√3a²/16 at height √3a/4. The sum is a³/8 + 3a³/8 = a³/2.
  fcc: twelve rhombi with diagonals a/2 and a/√2, area √2a²/8, at height √2a/4. The sum is a³/4.

Setting these equal to (4π/3) r_s³ gives r_s/a = 0.4924 and 0.3908.

Step 4. The functional on the sphere. On the sphere all rotations are symmetries, so a fully symmetric function depends on r alone. It is constant on the surface, and a constant satisfies both joining conditions of Step 2. The surface value R(s) is therefore left free. In the units above, with ε = E in hartree, and apart from a constant factor,

  J = ∫₀ˢ [R′²/2 − R²/x − εR²] x² dx.

Its first variation is

  δJ = s²R′(s)η(s) − ∫₀ˢ η [(x²R′)′ + (2x + 2εx²)R] dx.

Variations with η(s) = 0 give the radial equation. Then η(s) ≠ 0 gives R′(s) = 0. The condition is the one that a free surface value imposes at the minimum.

Step 5. The energy without the boundary condition. Take R as a sum of the seven powers yⁱ, with y = x/s and i = 0 to 6, and impose nothing at y = 1. Apart from a common factor s³, the overlap and energy matrices are

  Sᵢⱼ = 1/(i+j+3)
  Hᵢⱼ = ij/(2s²(i+j+1)) − 1/(s(i+j+2)).

The lowest eigenvalue of Hc = εSc is −1.0087 hartree, in agreement with the root found from R₀′(r_s) = 0.

WHAT EACH ROUTE ASSUMES

Both routes assume one proton per primitive cell, full cubic symmetry about it, k = 0, a potential that is spherical within the sphere, and a sphere volume equal to Ω. The numbers for E₀ also need the assumed Coulomb potential. With that potential E₀ depends on the lattice through r_s alone, so bcc and fcc at the same r_s have the same E₀ in the sphere model.

The flux route, as written, uses a fully symmetric state, which need not be the lowest one. Its step from cell to sphere assumes that the vanishing net flux through the cell surface also holds for the sphere. It uses only the spherical average of ψ, which must be nonzero for the condition to fix an energy. Components with higher ℓ may be present.

The energy route, as written, needs the lowest state, because it uses the minimum and its uniqueness. Its step from cell to sphere assumes that the energy may be minimised over the sphere with radial functions whose surface value is free. Zero slope is then an outcome, whereas in the flux route it is inherited from the cell.